# Bead Count for a Harmonic Si-H Stretch in Primitive Path Integrals

## Twenty beads and twenty-one

A harmonic oscillator of wavenumber 2100 cm$^{-1}$, a rough value for the stretch of an Si-H bond, has a free energy of 130.18 meV at 300 K. A primitive path integral with 20 beads gives 128.84 meV, which is 1.03 % too low. With 21 beads it gives 128.97 meV, which is 0.93 % too low. The one-percent line therefore falls between 20 and 21, although the thermal energy $kT$ is ten times smaller than the vibrational quantum and a single bead gives 59.71 meV, less than half the right answer.

These numbers contain no sampling noise. They follow from a closed formula for the partition function of the discretised oscillator, which fixes the bead number before any simulation is run.

Two conventions matter. The free energy $F$ is measured from the bottom of the well, so it includes the zero-point energy. The error is relative to this whole $F$:

$$\delta_P=\frac{F-F_P}{F},$$

where $F_P$ is the free energy with $P$ beads. Other targets, treated below, need other bead numbers. Energies are in meV and wavenumbers in cm$^{-1}$.

## From the operator to a ring of beads

Let $H=T+V$ with $T=p^2/2m$ and $V=\tfrac12 m\omega^2q^2$, and let $\beta=1/kT$. The identity $e^{-\beta H}=(e^{-\beta H/P})^P$ is exact. The primitive approximation replaces each factor by

$$\rho=e^{-\beta V/2P}\,e^{-\beta T/P}\,e^{-\beta V/2P}.$$

This is an approximation because $T$ and $V$ do not commute. Its coordinate matrix element needs that of the kinetic factor. Inserting momentum states, with $\tau=\beta/P$,

$$\langle q|e^{-\tau T}|q'\rangle=\int\frac{dp}{2\pi\hbar}\,e^{-\tau p^2/2m+ip(q-q')/\hbar}
=\sqrt{\frac{m}{2\pi\hbar^2\tau}}\;e^{-m(q-q')^2/2\hbar^2\tau},$$

where the last step completes the square in $p$. The trace of $\rho^P$ joins $P$ such factors into a closed ring, with $q_{P+1}=q_1$. Each bead receives half of its potential factor from either side, so

$$Z_P=\left(\frac{mP}{2\pi\beta\hbar^2}\right)^{P/2}\!\!\int d^Pq\;
\exp\!\Big\{-\sum_{k=1}^P\Big[\frac{mP}{2\beta\hbar^2}(q_k-q_{k+1})^2+\frac{\beta m\omega^2}{2P}q_k^2\Big]\Big\}.$$

Take the spring constant $c=mP/2\beta\hbar^2$ out of the bracket. The coefficient of $q_k^2$ becomes

$$\frac{\beta m\omega^2}{2P}\cdot\frac{2\beta\hbar^2}{mP}=\Big(\frac{\beta\hbar\omega}{P}\Big)^2\equiv R^2,
\qquad R=\frac xP,\qquad x=\frac{\hbar\omega}{kT}.$$

The exponent is now $-c\,q^{\mathsf T}Aq$, with

$$q^{\mathsf T}Aq=\sum_k\big[(q_k-q_{k+1})^2+R^2q_k^2\big].$$

The Gaussian integral is $(\pi/c)^{P/2}(\det A)^{-1/2}$. Since $\pi/c=2\pi\beta\hbar^2/mP$, its first factor cancels the prefactor of $Z_P$, leaving

$$Z_P=(\det A)^{-1/2}.$$

The mass has disappeared except through $\omega$.

## The determinant

Every bead has the same surroundings, so the eigenvectors of $A$ are waves on the ring, $q_k=e^{i\theta_jk}$ with $\theta_j=2\pi j/P$ and $j=0,\dots,P-1$. Acting with $A$,

$$(Aq)_k=(2+R^2)q_k-q_{k+1}-q_{k-1}=(2+R^2-2\cos\theta_j)\,q_k .$$

The bracket is the eigenvalue $\lambda_j$. The formula also covers the two smallest rings. For $P=1$ the spring term vanishes and $\lambda_0=R^2$. For $P=2$ both neighbours are the same bead, and the eigenvalues are $R^2$ and $R^2+4$.

To multiply the eigenvalues, define $a$ by $R=2\sinh a$. Then $2+R^2=2+4\sinh^2a=2\cosh2a$. With $z=e^{2a}$ and $w_j=e^{i\theta_j}$,

$$\lambda_j=z+\frac1z-w_j-w_j^*=\frac{(z-w_j)(z-w_j^*)}{z},$$

because $w_jw_j^*=1$. The $w_j$ are the $P$ roots of $w^P=1$, so $\prod_j(z-w_j)=z^P-1$. Their complex conjugates are the same set and give the same product. Therefore

$$\det A=\frac{(z^P-1)^2}{z^P}=\big(z^{P/2}-z^{-P/2}\big)^2=4\sinh^2(Pa),$$

and

$$Z_P=\frac1{2\sinh(Pa)},\qquad \sinh a=\frac{x}{2P}.$$

With $y=x/2P$ and $u_P=P\,\mathrm{asinh}\,y$, the free energy is

$$\frac{F_P}{kT}=\ln(2\sinh u_P).$$

The continuous oscillator has levels $\hbar\omega(n+\tfrac12)$. Its partition function is the geometric sum $e^{-x/2}/(1-e^{-x})=1/[2\sinh(x/2)]$. At the given temperature, the discretised oscillator therefore has the same partition function as a continuous one with the lower frequency

$$\omega_P=\omega\,\frac{\mathrm{asinh}\,y}{y}.$$

In the free energy, the discretisation error acts as a softening of the mode. Because $\omega_P$ itself depends on temperature, the equivalence does not extend to temperature derivatives such as the internal energy.

Two limits frame the result. For $P=1$, $2\sinh(\mathrm{asinh}(x/2))=x$, which gives the classical $F_{\rm cl}=kT\ln x$. For $P\to\infty$, $y\to0$ and $u_P\to x/2$, which gives the exact quantum result.

## One crossing

A minimum bead number is useful if adding beads cannot spoil the accuracy again. Treat $P$ as continuous and use $dy/dP=-y/P$:

$$\frac{du_P}{dP}=\mathrm{asinh}\,y-\frac{y}{\sqrt{1+y^2}} .$$

Now $\mathrm{asinh}\,y=\int_0^y dt/\sqrt{1+t^2}$. The integrand decreases with $t$, so the integral exceeds $y$ times its value at the end point. The derivative is positive. Since $\ln(2\sinh u)$ grows with $u$, $F_P$ rises steadily from the classical value to the exact one. For $F>0$, $\delta_P$ falls steadily to zero and crosses any given tolerance below $\delta_1$ once.

## Bounds that decide between 20 and 21

At 300 K, $kT=25.852$ meV, and 2100 cm$^{-1}$ corresponds to $\hbar\omega=260.37$ meV. Hence $x=10.071$ and $e^{-x}=4.2\times10^{-5}$. Write

$$\ln(2\sinh u)=u+\ln(1-e^{-2u}).$$

The first term is the zero-point part and the second comes from thermal excitation. Near the crossing $2u_P$ is about 0.1 smaller than $x$. The thermal terms of $F$ and $F_P$ then differ by about $e^{-x}(e^{0.1}-1)\approx4\times10^{-6}$, against $F/kT=5.036$. This is a relative change of $10^{-6}$ and cannot affect the decision. What remains is

$$\delta_P\simeq1-\frac{\mathrm{asinh}\,y}{y}.$$

Taylor's theorem in $s=t^2$ gives, for some $\xi$ between 0 and $s$,

$$(1+s)^{-1/2}=1-\frac s2+\frac38s^2(1+\xi)^{-5/2}.$$

The last term lies between 0 and $3s^2/8$. Integrating over $t$ from 0 to $y$ and dividing by $y$,

$$\frac{y^2}{6}-\frac{3y^4}{40}<1-\frac{\mathrm{asinh}\,y}{y}<\frac{y^2}{6}.$$

For $P=20$, $y=10.071/40=0.2518$, and the lower bound is $0.01057-0.00030=0.01027$. Twenty beads are too few. For $P=21$, $y=10.071/42=0.2398$, and the upper bound is $0.0575/6=0.00958$. Twenty-one beads suffice, and by monotonicity so does every larger number. The full formula gives errors of 1.028 % and 0.934 %.

## The algorithm and its design rule

For a harmonic mode with $F>0$ and a tolerance $0<\varepsilon<\delta_1$, the procedure is as follows.

1. Compute $x=\hbar\omega/kT$ and $F/kT=\ln[2\sinh(x/2)]$.
2. Start from the integer nearest to $x/\sqrt{24\varepsilon}$, and at least 1.
3. Evaluate $\delta_P$ from the closed formula, using $u+\ln(1-e^{-2u})$ to avoid overflow at large $u$.
4. Raise or lower $P$ until $\delta_P\le\varepsilon$ while $\delta_{P-1}>\varepsilon$.

The starting value comes from setting $y^2/6=x^2/24P^2$ equal to $\varepsilon$. Here it is 20.56, while the formula continued to real $P$ crosses one percent at 20.28. The estimate is slightly high because it drops the negative $y^4$ term.

When $e^{-x}$ is negligible, the tolerance fixes $y$ alone. The numerical root of $\mathrm{asinh}(y)/y=0.99$ is $y=0.2483$, so

$$P\simeq\frac{x}{2\times0.2483}=2.014\,x\qquad(\varepsilon=1\,\%),$$

rounded up. At fixed frequency, and as long as $e^{-x}$ stays negligible, the count before rounding is inversely proportional to temperature. For 2100 cm$^{-1}$ the full formula gives 80 beads at 77 K, 16 at 400 K and 9 at 700 K.

The rule fails for soft or hot modes. To lowest order in $1/P^2$, $x/2-u_P=x^3/48P^2$, and the derivative of $\ln(2\sinh u)$ is $\coth u$. Thus

$$\frac{F-F_P}{kT}\simeq\frac{x^3}{48P^2}\coth\frac x2 .$$

For small $x$, $\coth(x/2)\simeq2/x$, and the right side becomes $x^2/24P^2$. Expanding $\ln[2\sinh(x/2)]$ for small $x$ gives $\ln x+x^2/24$, so in this limit $P$ beads miss a fraction $1/P^2$ of the quantum correction. The absolute error is then small, but $F$ itself passes through zero at $2\sinh(x/2)=1$, or $x=0.96$. Near that point a relative error in $F$ is meaningless, and an absolute tolerance should be used.

## Convergence order and extrapolation

Doubling $P$ from 32 to 64 lowers the error from 0.408 % to 0.103 %, a factor of 3.97, close to the factor 4 of a second-order method. Doubling from 5 to 10 lowers it from 11.99 % to 3.81 %, a factor of 3.15. At $P=5$, $y$ is about 1, and the expansion in $y$ is not yet useful.

Once the expansion holds, it can be used to remove the leading error. Write $F_P=F-A/P^2+B/P^4$, with higher terms dropped. Then

$$\frac{4F_{2P}-F_P}{3}=F+\frac13\Big(\frac{4B}{16P^4}-\frac{B}{P^4}\Big)=F-\frac{B}{4P^4}.$$

The $A$ terms cancel because $4/(2P)^2=1/P^2$. With 16 and 32 beads the free energies are 128.123 and 129.651 meV, and the combination is

$$\frac{4(129.651)-128.123}{3}=130.160\ \text{meV}.$$

This is 0.022 meV, or 0.02 %, below the exact 130.182 meV. A single run with 64 beads is 0.10 % low. In a sampled calculation the combination also amplifies noise: if the two runs have equal and independent statistical errors $\sigma$, the result has error $\sqrt{17}\,\sigma/3\approx1.4\,\sigma$.

## What one percent of F leaves uncertain

At 21 beads the missing free energy is 1.217 meV, or $0.047\,kT$. Since $Z=e^{-F/kT}$, the partition function is too large by a factor 1.048. For this mode at 300 K, where $F$ is about $5\,kT$, a one-percent error in $F$ is thus a five-percent error in a Boltzmann weight. To bring the latter to one percent, set $x^3/48P^2=0.01$, which gives $P=46.1$ to leading order, or 47 when rounded up. The full formula also needs 47, since 46 beads leave $Z$ just over one percent too large.

**Internal energy.** With $P$ fixed, $E_P=\partial(\beta F_P)/\partial\beta$. Because $y=\beta\hbar\omega/2P$,

$$\frac{du_P}{d\beta}=\frac{P}{\sqrt{1+y^2}}\,\frac{\hbar\omega}{2P},
\qquad
E_P=\frac{\hbar\omega}{2}\,\frac{\coth u_P}{\sqrt{1+y^2}} .$$

At low temperature both hyperbolic cotangents are close to 1, and the relative error is $1-(1+y^2)^{-1/2}\simeq y^2/2$. This is three times the leading error in $F$: the error of $\beta F_P$ grows as $\beta^3$ while $\beta F$ grows as $\beta$, and differentiation brings down these powers. At 21 beads the energy error is 2.76 %, and one percent needs 36 beads.

**Quantum correction.** If the classical part is known separately, the quantity wanted is $F-F_{\rm cl}=130.18-59.71=70.47$ meV. The same 1.217 meV is now 1.73 % of the target, and one percent needs 28 beads.

**Isotope difference.** Replacing hydrogen by deuterium leaves the potential unchanged, so $\omega\propto\mu^{-1/2}$ with $\mu$ the reduced mass. For an isolated pair with the mean silicon mass of 28.085 u, the stretch falls to 1511 cm$^{-1}$ and $x_D=7.247$. The difference $F_H-F_D$ is 36.53 meV. At low temperature and to leading order, its relative error with equal bead numbers is

$$\frac{(x_H^3-x_D^3)/48P^2}{(x_H-x_D)/2}=\frac{x_H^2+x_Hx_D+x_D^2}{24P^2}.$$

For $P=21$ this is $226.9/10584=2.14$ %; the full formula gives 2.07 %. The errors of the two isotopes do not cancel well, because they scale with the cube of the frequency while the zero-point energies scale with its first power. One percent in the difference needs 31 beads.

This difference sets the ratio of partition functions, $Z_D/Z_H=e^{36.53/25.85}=4.11$. The ratio is not yet an isotope preference. In the classical limit it tends to $\omega_H/\omega_D=1.39$, a mass factor that cancels in an exchange equilibrium once all motions of all species are counted. Dividing it out leaves 2.96 as the quantum contribution of the stretch to the preference for deuterium in the bond. With 21 beads the exponent is 2.07 % smaller, and the two numbers become 3.99 and 2.87, each 3 % too low.

## How sharp the number 21 is

At fixed temperature the real-valued crossing is proportional to frequency as long as $e^{-x}$ is negligible. It reaches 20 at $2100\times20/20.282=2071$ cm$^{-1}$ and 21 at $2100\times21/20.282=2174$ cm$^{-1}$. Twenty-one is therefore the answer in a window about 100 cm$^{-1}$ wide.

Anharmonicity is large enough to matter on this scale. Take a Morse well,

$$V(q)=D\,(1-e^{-\alpha q})^2,$$

with a rough depth $D=3.5$ eV. Near the minimum $V\simeq D\alpha^2q^2$, so $\alpha$ follows from the harmonic frequency through $2D\alpha^2=m\omega^2$. The reference free energy comes from levels found by diagonalising the Hamiltonian in a basis of sinc functions on a uniform grid. The bead result comes from tabulating $\rho(q,q')$ on such a grid, multiplying by the spacing, and summing the $P$-th powers of the matrix eigenvalues, which gives the trace of $\rho^P$.

The meaning of "2100 cm$^{-1}$" now has to be settled. If it is the harmonic frequency, the first transition lies at 2022 cm$^{-1}$ and $F$ is 128.97 meV, 0.93 % below the harmonic value. The bead error at $P=21$ is 0.95 %, and 21 remains the minimum. The anharmonic shift happens to equal the discretisation error of the harmonic model in size and sign, so a harmonic run with 21 beads lands on the Morse free energy by coincidence.

If 2100 cm$^{-1}$ is the observed transition from the ground to the first excited level, the harmonic frequency must be raised to 2184.5 cm$^{-1}$. Then $F=134.11$ meV, 3.0 % above the original model, the error at 21 beads is 1.03 %, and 22 beads are needed. The raised frequency alone accounts for the extra bead, since it lies above the window.

## The bond at a real interface

Hydrogen passivates silicon dangling bonds at the Si/SiO$_2$ interface, and a stretch near 2100 cm$^{-1}$ at room temperature is a typical rough setting for such a bond. A real spectrum gives transitions, not harmonic frequencies. In the Morse model, reading 2100 cm$^{-1}$ as the observed transition instead of the harmonic frequency moves the count from 21 to 22 and raises the free energy by 4 %. Temperature moves the count more: a device at 400 K needs 16 beads for the same relative accuracy.

The hydrogen atom also has two bending motions. With a rough 650 cm$^{-1}$ for each and independent harmonic modes, the free energies add to 208.43 meV. The error at 21 beads is 0.62 %, and 17 beads reach one percent. The absolute error has risen slightly, to about 1.3 meV, but the total to which it is compared has grown by 60 %. A smaller bead number for the total does not mean that the stretch is better described.

Coupling to lattice vibrations is left out, as is the saddle point through which the bond breaks. Hydrogen release rates and their isotope ratios depend on both the well and the saddle, and tunnelling can enter there. If every other factor in a rate were exact and the rate were inversely proportional to the well's partition function, 21 beads would make it $1-1/1.048=4.6$ % too low. The error of the saddle contribution must be found separately, so the bead number derived here is a convergence statement about the bound stretch and not about a rate.
